# Energy ratios in the neutral Thomas-Fermi atom: verification in Python

```python
"""
Neutral Thomas-Fermi atom: test of T : V_ne : V_ee = 3 : -7 : 1.
T    = C * integral n^(5/3), the kinetic energy
V_ne = -Z * integral n/r, the nuclear attraction
V_ee = classical electron repulsion, including self-repulsion
mu   = chemical potential; N = electron number; Z = nuclear charge.
For any N <= Z: V_ee = T/3 + mu*N and V_ne = -7*T/3 - mu*N.
The density comes from phi'' = phi^(3/2)/sqrt(x), r = b*x.
Energies come from quadrature of that density, in atomic units internally.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar

EV = constants.value("Hartree energy in eV")
ANG = constants.value("Bohr radius") / constants.angstrom
C = 0.3 * (3 * np.pi**2) ** (2 / 3)
Z = 45
b = 0.5 * (3 * np.pi / 4) ** (2 / 3) * Z ** (-1 / 3)


def rhs(t, y):
    """Screening equation with t = sqrt(x), y = (phi, dphi/dx)."""
    return [2 * t * y[1], 2 * max(y[0], 0.0) ** 1.5]


def integrate_inward(x_start, phi, slope):
    return solve_ivp(rhs, (np.sqrt(x_start), 0.0), [phi, slope],
                     method="DOP853", rtol=1e-12, atol=1e-13,
                     dense_output=True)


def density_from_phi(x, phi):
    return Z / (4 * np.pi * b**3) * (np.maximum(phi, 0) / x) ** 1.5


def energies(r, n):
    """Return N, T, V_ne, V_ee and the repulsive potential v_H(r)."""
    u = np.log(r)
    shell = 4 * np.pi * r**3 * n

    def cumulative(values):
        return CubicSpline(u, values).antiderivative()(u)

    inside = cumulative(shell)
    inverse_r = cumulative(shell / r)
    v_h = inside / r + inverse_r[-1] - inverse_r
    kinetic = cumulative(4 * np.pi * r**3 * C * n ** (5 / 3))[-1]
    repulsion = 0.5 * cumulative(shell * v_h)[-1]
    return inside[-1], kinetic, -Z * inverse_r[-1], repulsion, v_h


def total(r, n):
    return sum(energies(r, n)[1:4])


# Neutral solution: start on the decaying tail, then rescale to phi(0)=1.
small = 1e-4
sigma = (np.sqrt(73) - 7) / 2
tail = integrate_inward(1.0, 144 * (1 - small),
                        144 * (-3 * (1 - small) + sigma * small))
assert tail.success
height = tail.y[0, -1]
stretch = height ** (-1 / 3)
slope0 = tail.y[1, -1] * stretch**4


def neutral_density(r):
    x = r / b
    return density_from_phi(x, tail.sol(np.sqrt(stretch * x))[0] / height)


x = np.geomspace(1e-18, 1e4, 6001)
r = b * x
n = neutral_density(r)
N, T, Vne, Vee, v_h = energies(r, n)
E = T + Vne + Vee
assert abs(N / Z - 1) < 1e-6
assert abs(Vne / T + 7 / 3) < 1e-5
assert abs(Vee / T - 1 / 3) < 1e-5
assert abs(E / T + 1) < 1e-5

# Local balance, with v_H obtained from the density by Gauss's law.
kin_term = 5 / 3 * C * n ** (2 / 3)
balance = kin_term - Z / r + v_h
window = (x > 1e-3) & (x < 50)
worst = np.max(np.abs(balance[window]) * r[window] / Z)
assert worst < 1e-6

# Dilations of the actual density at fixed electron number.
for scale in (0.8, 1.25):
    Ns, Ts, As, Rs, _ = energies(r, scale**3 * neutral_density(scale * r))
    assert abs(Ns / N - 1) < 1e-6
    assert abs(Ts / T - scale**2) < 1e-5
    assert abs(As / Vne - scale) < 1e-5
    assert abs(Rs / Vee - scale) < 1e-5
best = minimize_scalar(
    lambda s: total(r, s**3 * neutral_density(s * r)) / T,
    bounds=(0.8, 1.25), method="bounded", options={"xatol": 1e-7}).x
assert abs(best - 1) < 1e-4
rise = total(r, 0.9**3 * neutral_density(0.9 * r)) - E

# A deformation that is not a dilation, with electron number conserved.
shape = np.exp(-x)
shape = shape - energies(r, n * shape)[0] / N
step = 1e-3
E_plus = total(r, n * (1 + step * shape))
E_minus = total(r, n * (1 - step * shape))
assert abs((E_plus - E_minus) / (2 * step * T)) < 1e-5
assert E_plus + E_minus - 2 * E > 0

# Energy scale from the slope of the screening function at the nucleus.
E_slope = 3 / 7 * Z**2 * slope0 / b
assert abs(E_slope / E - 1) < 1e-5

# Exponential density: the best dilation alone does not give the ratio.
r_exp = np.geomspace(1e-10, 60, 6001)
n_exp = Z / (8 * np.pi) * np.exp(-r_exp)
_, t1, a1, c1, _ = energies(r_exp, n_exp)
best_exp = -(a1 + c1) / (2 * t1)
n_best = best_exp**3 * Z / (8 * np.pi) * np.exp(-best_exp * r_exp / 1.0)
r_best = r_exp / best_exp
n_best = best_exp**3 * Z / (8 * np.pi) * np.exp(-best_exp * r_best)
_, Tx, Ax, Rx, _ = energies(r_best, n_best)
assert abs((2 * Tx + Ax + Rx) / Tx) < 1e-5
assert abs(Rx / Tx - 1 / 3) > 0.1
assert Tx + Ax + Rx > E


def ion(charge):
    """Positive ion: finite edge and negative chemical potential."""
    q = charge / Z

    def mismatch(edge):
        return integrate_inward(edge, 0.0, -q / edge).y[0, -1] - 1

    edge = brentq(mismatch, 1.0, (500 / q) ** (1 / 3), xtol=1e-11)
    solution = integrate_inward(edge, 0.0, -q / edge)
    xi = np.geomspace(1e-18, edge, 6001)
    ni = density_from_phi(xi, solution.sol(np.sqrt(xi))[0])
    ri = b * xi
    Ni, Ti, Ai, Ri, _ = energies(ri, ni)
    mu = -charge / (b * edge)
    assert abs(Ni - (Z - charge)) < 1e-4
    assert abs(2 * Ti + Ai + Ri) < 1e-5 * Ti
    assert abs(Ri - Ti / 3 - mu * Ni) < 1e-5 * Ti
    assert abs(Ai + 7 * Ti / 3 + mu * Ni) < 1e-5 * Ti
    amplitude = (total(ri, ni * (1 + step))
                 - total(ri, ni * (1 - step))) / (2 * step)
    assert abs(amplitude - mu * Ni) < 1e-5 * Ti
    return Ni, Ti, Ai, Ri, mu, b * edge


ions = {charge: ion(charge) for charge in (1, 9)}
assert ions[9][4] < ions[1][4] < 0
assert abs(ions[9][3] / ions[9][1] - 1 / 3) > 0.01

print("Rh atom, Thomas-Fermi level")
print(f"nuclear charge Z = {Z}")
print(f"integrated electron number = {N:.6f}")
print(f"length b = {b * ANG:.6f} angstrom")
print(f"initial slope phi'(0) = {slope0:.6f}")
print(f"kinetic energy T = {T * EV:.1f} eV")
print(f"nuclear attraction V_ne = {Vne * EV:.1f} eV")
print(f"electron repulsion V_ee = {Vee * EV:.1f} eV")
print(f"total energy E = {E * EV:.1f} eV")
print(f"total energy E = {E:.3f} hartree")
print(f"E from slope formula = {E_slope * EV:.1f} eV")
print(f"E / Z^(7/3) = {E / Z ** (7 / 3):.6f} hartree")
print(f"ratio with T set to 3: 3 : {3*Vne/T:.5f} : {3*Vee/T:.5f}")
print(f"best length-scaling factor = {best:.5f}")
print(f"energy rise at scaling factor 0.9 = {rise * EV:.1f} eV")
i = np.argmin(np.abs(r * ANG - 0.5))
print(f"local balance at r = {r[i] * ANG:.4f} angstrom")
print(f"  kinetic term = {kin_term[i] * EV:.3f} eV")
print(f"  nuclear term = {-Z / r[i] * EV:.3f} eV")
print(f"  repulsion term = {v_h[i] * EV:.3f} eV")
print(f"  absolute value of sum = {abs(balance[i]) * EV:.1e} eV")
print(f"largest |sum|/(Z/r), x from 0.001 to 50 = {worst:.1e}")
print("exponential density at its best length scale")
print(f"  total energy = {(Tx + Ax + Rx) * EV:.1f} eV")
print(f"  (2T+V_ne+V_ee)/T, absolute = {abs(2*Tx+Ax+Rx)/Tx:.1e}")
print(f"  ratio: 3 : {3 * Ax / Tx:.4f} : {3 * Rx / Tx:.4f}")
for charge, (Ni, Ti, Ai, Ri, mu, edge) in ions.items():
    print(f"Rh ion, charge +{charge}, electrons = {Ni:.4f}")
    print(f"  edge radius = {edge * ANG:.4f} angstrom")
    print(f"  chemical potential = {mu * EV:.3f} eV")
    print(f"  mu*N = {mu * Ni * EV:.1f} eV")
    print(f"  T = {Ti * EV:.1f} eV")
    print(f"  V_ne = {Ai * EV:.1f} eV")
    print(f"  V_ee = {Ri * EV:.1f} eV")
    print(f"  ratio: 3 : {3 * Ai / Ti:.4f} : {3 * Ri / Ti:.4f}")
print("all assertions hold")
```

It prints:

```
Rh atom, Thomas-Fermi level
nuclear charge Z = 45
integrated electron number = 45.000000
length b = 0.131717 angstrom
initial slope phi'(0) = -1.588071
kinetic energy T = 150670.7 eV
nuclear attraction V_ne = -351565.0 eV
electron repulsion V_ee = 50223.6 eV
total energy E = -150670.7 eV
total energy E = -5537.047 hartree
E from slope formula = -150670.7 eV
E / Z^(7/3) = -0.768745 hartree
ratio with T set to 3: 3 : -7.00000 : 1.00000
best length-scaling factor = 1.00000
energy rise at scaling factor 0.9 = 1506.7 eV
local balance at r = 0.4996 angstrom
  kinetic term = 151.024 eV
  nuclear term = -1296.950 eV
  repulsion term = 1145.926 eV
  absolute value of sum = 1.6e-09 eV
largest |sum|/(Z/r), x from 0.001 to 50 = 7.0e-12
exponential density at its best length scale
  total energy = -80101.9 eV
  (2T+V_ne+V_ee)/T, absolute = 6.6e-15
  ratio: 3 : -8.7273 : 2.7273
Rh ion, charge +1, electrons = 44.0000
  edge radius = 3.1573 angstrom
  chemical potential = -4.561 eV
  mu*N = -200.7 eV
  T = 150668.9 eV
  V_ne = -351360.0 eV
  V_ee = 50022.3 eV
  ratio: 3 : -6.9960 : 0.9960
Rh ion, charge +9, electrons = 36.0000
  edge radius = 0.9185 angstrom
  chemical potential = -141.094 eV
  mu*N = -5079.4 eV
  T = 150192.2 eV
  V_ne = -345369.1 eV
  V_ee = 44984.7 eV
  ratio: 3 : -6.8985 : 0.8985
all assertions hold
```
